Dividing 3 V between silicon dioxide and a high-permittivity oxide

**Problem**

A gate stack consists of two plane insulating layers. On the silicon side lies 1 nm of silicon dioxide, of relative permittivity 3.9. On the gate side lies 10 nm of another oxide, of relative permittivity 30. A voltage of 3 V stands across the two layers together, with the gate side positive. How much of it falls across each layer?

Both layers are linear and uniform, carry no current, and hold no free or trapped charge, either inside or at their common face. The layers are so wide compared with their thickness that all quantities vary only along the normal. The 3 V is the drop across the oxides alone. A gate voltage would also contain the drop in the silicon and the flat-band voltage.

Index 1 denotes the silicon dioxide and index 2 the other oxide; t is a thickness, k a relative permittivity, E a field and V₁, V₂ the drops. Fields and drops are positive in the direction from gate to silicon.

**A tempting solution**

The field is voltage divided by distance. The stack is 11 nm thick, so

E = 3 V / 11 nm = 0.2727 V/nm = 2.73 MV/cm.

The silicon dioxide occupies 1 nm of this distance and receives

V₁ = 0.2727 V/nm × 1 nm = 0.27 V,

which leaves 2.73 V for the thick oxide. On this reckoning the thin layer is under little stress.

**Where it fails**

The solution assumes the same field in both layers. Gauss's law shows what that would require. Take a flat box of area A enclosing a piece of the common face, with one lid in each oxide. The displacement D = ε₀kE enters through the lid in layer 2 and leaves through the lid in layer 1. The net outward flux equals the free charge inside. If s is the free charge per area at the face,

(D₁ − D₂)A = sA, so D₁ − D₂ = s.

With a common field E this becomes

s = ε₀(k₁ − k₂)E = ε₀(3.9 − 30)E.

For E = 2.73 MV/cm, s is about −6.3 μC/cm², or some 4 × 10¹³ electrons per cm². The tempting answer therefore describes a stack with a dense layer of trapped electrons at the common face, and the problem excludes such charge. Equal fields without interface charge would require equal permittivities.

**The right solution**

With s = 0 the displacement is continuous:

k₁E₁ = k₂E₂.

The same box placed wholly inside one layer contains no free charge, so D is uniform there. Since k is uniform within the layer, E is uniform too. Integrating the field across each layer gives

V₁ = E₁t₁, V₂ = E₂t₂, V₁ + V₂ = V.

Solve the continuity condition for E₂ = (k₁/k₂)E₁ and insert it in the sum:

V = E₁t₁ + (k₁/k₂)E₁t₂ = E₁(t₁ + t₂k₁/k₂).

Hence

E₁ = V/(t₁ + t₂k₁/k₂).

Multiply by t₁, then divide numerator and denominator by k₁:

V₁ = V (t₁/k₁)/(t₁/k₁ + t₂/k₂).

Each layer takes voltage in proportion to its thickness divided by its permittivity. Here

t₁/k₁ = 1.0 nm/3.9 = 0.2564 nm,

t₂/k₂ = 10.0 nm/30 = 0.3333 nm,

V₁ = 3 V × 0.2564/(0.2564 + 0.3333) = 1.30 V,

V₂ = 3 V − 1.30 V = 1.70 V.

The thin layer, one eleventh of the thickness, takes 43 percent of the voltage. The fields are

E₁ = 1.304 V/1 nm = 13.0 MV/cm,

E₂ = 1.696 V/10 nm = 1.70 MV/cm,

and their ratio is k₂/k₁ = 7.69. A numerical solution of Gauss's law on a fine grid, given the thicknesses, the permittivities and the two end potentials, returns the same drops, 1.3043 V and 1.6957 V.

The field may jump without free charge because the two oxides polarise differently. The polarisation is P = D − ε₀E. Since D is the same on both sides, P₂ − P₁ = ε₀(E₁ − E₂). This difference is a positive bound charge at the common face, and it raises the field from E₂ to E₁.

**The same result from capacitances**

The capacitance per area of a layer is C = ε₀k/t, which gives C₁ = 3.453 μF/cm² and C₂ = 2.656 μF/cm². Continuity of D says that both capacitors carry the same charge:

C₁V₁ = C₂V₂, so V₁/V₂ = C₂/C₁ = 0.769.

The smaller capacitance takes the larger voltage. The charge per area is

D = C₁V₁ = 3.453 μF/cm² × 1.304 V = 4.50 μC/cm²,

or 2.8 × 10¹³ elementary charges per cm². The stored energy is DV/2 = 6.76 μJ/cm².

The denominator in the formula for E₁ is the equivalent oxide thickness, the thickness of silicon dioxide that would have the capacitance of the whole stack:

T = t₁ + t₂k₁/k₂ = 1 nm + 10 nm × 3.9/30 = 2.3 nm.

Thus E₁ = V/T = 3 V/2.3 nm, again 13.0 MV/cm.

**Limiting cases**

If k₁ = k₂, the permittivities cancel and the voltage divides by thickness, as the tempting solution assumed. If k₂ grows without limit at fixed thicknesses, T tends to t₁ and the silicon dioxide takes the whole voltage. A higher permittivity in the thick layer therefore raises the stress on the thin one when V is held fixed.

Thinning the silicon dioxide has two opposite effects. As t₁ tends to zero with V and the other layer held fixed, its drop V₁ tends to zero, but its field rises towards

E₁ → V k₂/(k₁t₂) = 3 V/1.3 nm, about 23 MV/cm.

A small voltage drop is thus no proof of a small field.

**Can the silicon dioxide bear its share?**

A rough field limit for silicon dioxide is 10 MV/cm; the actual value depends on thickness, temperature and duration of stress. The calculated field is 1.3 times this limit. Since E₁ = V/T, the limit is reached at

V = 10 MV/cm × 2.3 nm = 2.3 V.

The division of 3 V is the correct answer to the electrostatic problem, but it is not evidence that the stack would survive 3 V for long. The tempting solution, with 2.7 MV/cm, would have hidden this.

**What trapped charge does**

Now let a sheet charge s lie at the common face, with V held at 3 V. The box argument gives

C₁V₁ − C₂V₂ = s.

Put V₂ = V − V₁ and collect the terms in V₁:

C₁V₁ − C₂V + C₂V₁ = s,

V₁ = (C₂V + s)/(C₁ + C₂).

Trapped electrons have s < 0. They lower the drop in the silicon dioxide and raise that in the other oxide by the same amount. A shift of −0.10 V in V₁ needs

s = −0.10 V × (3.453 + 2.656) μF/cm² = −0.611 μC/cm²,

which is 3.8 × 10¹² electrons per cm². The drops then become 1.20 V and 1.80 V.

A ferroelectric second layer can be treated similarly if its displacement is written D₂ = ε₀k₂E₂ + P₀, with a uniform, fixed polarisation P₀ counted positive towards the silicon. Without trapped charge, D₁ = D₂ gives C₁V₁ − C₂V₂ = P₀, so P₀ takes the place of s. Each 1 μC/cm² of it shifts V₁ by 1/6.109 V, about 0.16 V. The linear division does not apply to such a film unless P₀ vanishes.

**Are the layers really insulating?**

With the gate positive, electrons gather in the silicon and can tunnel through the silicon dioxide. Let B be the height of the barrier above the electron's energy at the silicon face, m the tunnelling mass and e the elementary charge. At distance x into the layer the remaining height is u = B − eE₁x. The wave amplitude decays at the rate √(2mu)/ħ, and the probability at twice that rate, so the transmission is about exp(−G) with

G = (2/ħ) ∫₀^t₁ √(2m(B − eE₁x)) dx.

Since du = −eE₁dx, and u runs from B to B − eV₁, integrating √u gives

G = 4√(2m)/(3ħeE₁) × [B^(3/2) − (B − eV₁)^(3/2)].

This form requires eV₁ < B, so that the barrier extends through the whole layer.

Take the round values B = 3.0 eV and m equal to half the electron mass. The barrier falls to 1.70 eV at the far side, and

G = 3.70 eV^(−3/2) × (5.196 − 2.208) eV^(3/2) = 11.1.

The transmission is then about 1.6 × 10⁻⁵. A numerical solution of the Schrödinger equation for the same barrier gives 2.5 × 10⁻⁵. It takes the same mass throughout and flat bands on both sides, with the electron 0.2 eV above the band edge in the silicon and 0.504 eV above it in the second oxide, the energies assumed in the next paragraph. The exponential omits a prefactor, which here is about 1.6.

The second oxide need not block these electrons. Assume that they start 0.2 eV above the silicon band edge and that the band edge of the second oxide would lie 1.0 eV above that of silicon if there were no field. The drop V₁ lowers it, and the electrons arrive

0.2 + 1.304 − 1.0 = 0.504 eV

above it. In this model 1 nm of silicon dioxide is the entire barrier.

For a rough current, multiply the silicon charge by the transmission and by an attempt rate, taken as the electron energy over Planck's constant, 4.8 × 10¹³ per second:

J ≈ 4.5 μC/cm² × 4.8 × 10¹³ s⁻¹ × 1.6 × 10⁻⁵ ≈ 3 × 10³ A/cm².

If every tunnelling electron were trapped at the common face, the 0.611 μC/cm² found above would collect in about 0.2 ns. The time is inversely proportional to the trapped fraction. The estimate is an order of magnitude for the assumed barrier and electron energy. Confinement at the silicon face can lift the electrons to 0.4 or 0.5 eV above the band edge, which lowers the barrier and can raise the estimated current several times. Even so rough an estimate shows that "insulating" is a strong assumption at this field.

If a constant voltage is held until nothing changes, the charge at the common face is constant and equal currents must flow through both layers. If the current in each layer is a given, rising function of the field in that layer, this condition, J₁ = J₂, fixes the division, and s takes whatever value it requires. If electrons instead cross the second oxide freely, as in the model above, the currents are equal for any constant s, and the amount of trapped charge sets the division. The permittivity formula describes the stack before appreciable charge has collected.

**Beside a real stack**

A ceria (CeO₂) film on oxidised silicon is a real case of this kind. The permittivity of such a film depends on how it is made and need not be the 30 given here. With 25, taken as an example, and all else fixed, V₁ falls from 1.30 V to 1.17 V. With permittivity 30 but 1.1 nm of silicon dioxide, V₁ rises to 1.38 V. The given 3 V is high for an ordinary scaled logic transistor, which runs at roughly 1 V or less. If the 3 V also had to cover a charge layer in the silicon, treated crudely as 1 nm of permittivity 11.7 in series, the silicon would take 0.38 V and leave 1.14 V for the silicon dioxide and 1.48 V for the other oxide. The assumption under greatest strain is the absence of leakage and trapping: some 4 × 10¹² electrons per cm² trapped at the common face move the division by 0.1 V, and more move it in proportion. Electrons trapped deeper in the second oxide have a smaller effect on the drop in the silicon dioxide. Taken one at a time, the changes computed in this section, with the charge at the common face, move the drops from 1.30 V and 1.70 V by between 0.07 V and 0.22 V. The drops can differ by more if several effects act together, if much charge is trapped, or if the 3 V is a gate voltage, which also covers the flat-band voltage and the band bending in depleted silicon. The numerical output below lists the values in full.

Numbers as computed

```
Voltage across the stack: 3.0 V
SiO2 thickness, permittivity: 1.0 nm, 3.9
Second oxide thickness, permittivity: 10.0 nm, 30.0
SiO2 thickness/permittivity: 0.2564 nm
Second oxide thickness/permittivity: 0.3333 nm
Drop in SiO2: 1.3043 V
Drop in second oxide: 1.6957 V
Share of SiO2: 43.48 percent
Poisson solution, SiO2 drop: 1.3043 V
Poisson solution, second oxide drop: 1.6957 V
Wrong SiO2 drop from thickness alone: 0.2727 V
Field in SiO2: 13.043 MV/cm
Field in second oxide: 1.696 MV/cm
Field ratio SiO2/second oxide: 7.692
Capacitance of SiO2: 3.453 uF/cm2
Capacitance of second oxide: 2.656 uF/cm2
Capacitance of stack: 1.501 uF/cm2
Displacement = gate charge: 4.504 uC/cm2
Gate charge in elementary charges: 2.811e+13 per cm2
Stored energy: 6.756 uJ/cm2
Equivalent oxide thickness: 2.300 nm
Rough SiO2 field limit (assumed): 10.0 MV/cm
SiO2 field / rough limit: 1.304
Stack voltage at rough limit: 2.300 V
Chosen shift of SiO2 drop by trapping: -0.10 V
Sheet charge needed: -0.611 uC/cm2
Trapped electrons needed: 3.81e+12 per cm2
SiO2 and second oxide drops then: 1.2043 V, 1.7957 V
SiO2 drop if second permittivity is 25: 1.1719 V
SiO2 drop if SiO2 is 1.1 nm thick: 1.3750 V
Silicon permittivity, charge depth: 11.7, 1.0 nm
With silicon in series, drop in silicon: 0.380 V
With silicon in series, drop in SiO2: 1.139 V
With silicon in series, second oxide: 1.481 V
Barrier above electron energy (assumed): 3.0 eV
Barrier at far side of SiO2: 1.696 eV
Tunnelling mass (assumed): 0.5 electron masses
Electron energy in silicon (assumed): 0.2 eV
Second oxide band edge above silicon (assumed): 1.0 eV
Electron energy above second oxide edge: 0.504 eV
Tunnelling exponent: 11.07 (no unit)
Transmission, exponential estimate: 1.6e-05 (no unit)
Transmission, wave solution: 2.5e-05 (no unit)
Attempt rate: 4.8e+13 per s
Tunnelling current, rough: 3e+03 A/cm2
Shortest time to trap the sheet charge, rough: 0.2 ns
```
